Dear colleague,

An electron can leak through your pump while every gate is at rest, by tunnelling through all $N$ junctions in one quantum process. I derive the rate of this process below for a uniform array at zero temperature, with bounds on the effect of a finite bias, and then put in numbers for five junctions.

\paragraph{Premises and conventions.}
The elementary charge is $e>0$, and $n_j$ counts the electrons that have passed junction $j$ from left to right. The premises are these.

\begin{enumerate}
\item The array has $N\ge 2$ equal junctions in series, each with capacitance $C$ and tunnel resistance $R_T$, and $N-1$ islands between them. The gates fix the charge induced on each island at zero, and their capacitances are taken to zero in the charging energy. I write $E_C=e^2/2C$.
\item An ideal voltage source holds the right lead at potential $V>0$ relative to the left one, so electrons gain energy by moving right. The circuit exchanges no other energy with them. The bias satisfies $eV<E_C$.
\item Leads and islands have continuous spectra and start as filled Fermi seas at $T=0$, with neutral islands.
\item Tunnelling is weak, and the amplitude is kept to its lowest nonvanishing order.
\item The rate is that of the inelastic process, whose final states have one extra electron and one hole on every island, besides a hole in the left lead and an electron in the right lead.
\end{enumerate}

\paragraph{Charging energy.}
Let $\varphi_j$ be the potential of island $j$, with $\varphi_0=0$ and $\varphi_N=V$, and let $u_j=\varphi_j-\varphi_{j-1}$. Island $j$ has gained $n_j-n_{j+1}$ electrons, so Gauss's law gives
\begin{equation}
C(u_j-u_{j+1})=-e(n_j-n_{j+1}).
\end{equation}
Hence $Cu_j+en_j$ is the same for every junction. Summing it over the array, with $\sum_j u_j=V$ and $k=\sum_j n_j$, fixes its value, and
\begin{equation}
u_j=\frac{V}{N}+\frac{e}{C}\left(\frac{k}{N}-n_j\right).
\label{eq:u}
\end{equation}
The bracket sums to zero over $j$. The cross term in $\sum_j Cu_j^2/2$ therefore vanishes, and the stored energy has changed by $E_C\sum_j(n_j-k/N)^2$ since the start.

The source has also done work. The charge on the right lead has changed by $C(u_N-V/N)$, while tunnelling has brought $-en_N$ to it. The source has therefore delivered
\begin{equation}
Q_s=C\left(u_N-\frac{V}{N}\right)+en_N=\frac{ek}{N},
\end{equation}
where the last step uses Eq.~\eqref{eq:u}. Subtracting the work $VQ_s$ gives the energy of the charge state relative to the initial one,
\begin{equation}
U=E_C\left(\sum_j n_j^2-\frac{k^2}{N}\right)-\frac{k\,eV}{N}.
\label{eq:U}
\end{equation}

Suppose now that $k$ different junctions have each passed one electron forward. Then $\sum_j n_j^2=k$, and
\begin{equation}
U_k=E_k-\frac{k\,eV}{N},\qquad E_k=\frac{e^2}{2C}\,\frac{k(N-k)}{N}.
\label{eq:Ek}
\end{equation}
The energy depends on how many junctions have acted, and not on which ones. When all have acted, $U_N=-eV$, which is the energy available for excitations.

\paragraph{Why the process has order $N$.}
Consider any charge state reached by fewer than $N$ tunnelling events. Since the $n_j$ are integers, $\sum_j n_j^2\ge\sum_j|n_j|\ge|k|$, with $|k|<N$. For $k\neq0$, Eq.~\eqref{eq:U} then gives
\begin{equation}
U\ge\frac{|k|}{N}\Big[(N-|k|)E_C-eV\Big]>0,
\end{equation}
because $N-|k|\ge1$ and $eV<E_C$. For $k=0$ with some $n_j\neq0$, $U=E_C\sum_j n_j^2>0$. If all $n_j$ vanish, $U=0$ and no energy is available to excite the Fermi seas. Energy conservation thus forbids every real transition with fewer than $N$ events. The state with all $n_j=1$ is allowed, and reaching it takes at least one event in each junction. Its amplitude therefore starts at order $N$.

\paragraph{Strength of one junction.}
The tunnelling Hamiltonian is
\begin{equation}
H_T=\sum_{j=1}^{N}\sum_{p,q}t^{(j)}_{pq}\,c^\dagger_{j,p}c_{j-1,q}+\text{h.c.},
\end{equation}
where $q$ labels states on the left of junction $j$ and $p$ states on its right, spin included. I take the weighted density of pairs as independent of energy and equal for all junctions:
\begin{equation}
\sum_{p,q}|t^{(j)}_{pq}|^2\,\delta(\varepsilon-\varepsilon_q)\,\delta(\varepsilon'-\varepsilon_p)=\gamma .
\end{equation}
To express $\gamma$ through $R_T$, consider one such junction alone, held at a voltage $v$. An event leaves a hole of energy $x\ge0$ and an electron of energy $x'\ge0$, each measured from its own Fermi level. The golden rule gives
\begin{equation}
\Gamma_1=\frac{2\pi}{\hbar}\gamma\int_0^\infty\!dx\int_0^\infty\!dx'\,\delta(ev-x-x')=\frac{2\pi}{\hbar}\,\gamma\,ev .
\end{equation}
The tunnel resistance is defined by $e\Gamma_1=v/R_T$, so
\begin{equation}
\gamma=\frac{\hbar}{2\pi e^2R_T}.
\label{eq:gamma}
\end{equation}

\paragraph{The amplitude.}
At order $N$ the transition amplitude is
\begin{equation}
A=\langle f|H_T\,G_0\,H_T\cdots G_0\,H_T|i\rangle,\qquad G_0=\frac{1}{\mathcal E_i-H_0},
\end{equation}
with $N$ factors $H_T$ and $N-1$ factors $G_0$. Here $H_0$ is the Hamiltonian without tunnelling and $\mathcal E_i$ is the initial energy. Each junction acts once, and the $N!$ orders of action all lead to the same final state.

These orders add with one common sign. On each island the arriving electron enters an empty state, while the departing one leaves a filled state. The pairs $c^\dagger c$ of different junctions therefore involve different single-particle states and commute. Every order contributes the same product of the $t^{(j)}$, up to its energy denominators.

Let $y_j=x_j+x'_j$ be the energy of the hole and electron created by junction $j$. After a set $\sigma$ of $k$ junctions has acted, the virtual state lies above the initial one by
\begin{equation}
D_\sigma=E_k-\frac{k\,eV}{N}+\sum_{j\in\sigma}y_j .
\label{eq:D}
\end{equation}
Each $G_0$ contributes $-1/D_\sigma$. The overall factor $(-1)^{N-1}$ disappears from $|A|^2$, which leaves
\begin{equation}
|A|^2=\prod_{j=1}^{N}|t^{(j)}|^2\,\mathcal S^2,\qquad
\mathcal S=\sum_{\text{orders}}\ \prod_{k=1}^{N-1}\frac{1}{D_{\sigma_k}},
\end{equation}
where $\sigma_k$ is the set of junctions that have acted after $k$ steps of the given order.

In the limit $eV/E_C\to0$, energy conservation sends all $y_j$ to zero with $eV$, so $D_\sigma\to E_k$. All $N!$ orders then give the same product, and $\mathcal S$ tends to
\begin{equation}
S=N!\prod_{k=1}^{N-1}\frac{2CN}{e^2\,k(N-k)}
=\frac{N!}{[(N-1)!]^2}\left(\frac{2CN}{e^2}\right)^{N-1}.
\label{eq:S}
\end{equation}
The square of the factorial arises because $k$ and $N-k$ each run through $1,\dots,N-1$. Since $2C/e^2=1/E_C$, this is also $S=N^N/[(N-1)!\,E_C^{N-1}]$.

\paragraph{Summing over final states.}
The final state contains $2N$ excitations: one hole and one electron for each junction. Their sums factorise into one pair sum per junction, each with weight $\gamma$. The golden rule becomes
\begin{equation}
\Gamma=\frac{2\pi}{\hbar}\gamma^N\int_0^\infty\!\prod_{j=1}^{N}dx_j\,dx'_j\;\mathcal S^2\,
\delta\Big(eV-\sum_j(x_j+x'_j)\Big).
\label{eq:full}
\end{equation}
With $\mathcal S$ replaced by its limit $S$, what remains is the phase-space integral for $M=2N$ positive energies with total $W$. Call it $F_M(W)$. One energy alone gives $F_1=1$, and adding one more gives
\begin{equation}
F_{M+1}(W)=\int_0^W F_M(W-x)\,dx .
\end{equation}
By induction $F_M(W)=W^{M-1}/(M-1)!$. Setting $M=2N$ and $W=eV$, and using Eq.~\eqref{eq:gamma}, we obtain the low-bias rate
\begin{equation}
\boxed{\;\Gamma_0=\frac{2\pi}{\hbar}\left(\frac{\hbar}{2\pi e^2R_T}\right)^{N}S^2\,\frac{(eV)^{2N-1}}{(2N-1)!}\;}
\label{eq:rate}
\end{equation}
with $S$ from Eq.~\eqref{eq:S}. If we formally set $N=1$, then $S=1$ and $e\Gamma_0=V/R_T$, which is Ohm's law for a single junction.

\paragraph{What a finite bias changes.}
You will work at some finite $V$, so let us bound the difference between $\Gamma$ and $\Gamma_0$. In Eq.~\eqref{eq:full} the $y_j$ are positive and add up to $eV$. The sum in Eq.~\eqref{eq:D} thus lies between $0$ and $eV$, and
\begin{equation}
\frac{k}{N}\big[(N-k)E_C-eV\big]\le D_\sigma\le\frac{N-k}{N}\big[kE_C+eV\big].
\end{equation}
Both bounds are positive for $eV<E_C$, so no denominator vanishes. Dividing the lower bound by $E_k$ gives $1-eV/[(N-k)E_C]$, and dividing the upper bound by $E_k$ gives $1+eV/(kE_C)$. Multiplying over $k$, and naming the running integer $m$ in both products, we find
\begin{equation}
S\prod_{m=1}^{N-1}\left(1+\frac{eV}{mE_C}\right)^{-1}\le\mathcal S\le
S\prod_{m=1}^{N-1}\left(1-\frac{eV}{mE_C}\right)^{-1}.
\end{equation}
These bounds hold at every point of the integration region. They can be squared and taken out of the integral, so that
\begin{equation}
\Gamma_0\prod_{m=1}^{N-1}\left(1+\frac{eV}{mE_C}\right)^{-2}\le\Gamma\le
\Gamma_0\prod_{m=1}^{N-1}\left(1-\frac{eV}{mE_C}\right)^{-2}.
\label{eq:bounds}
\end{equation}
Both products tend to one as $eV/E_C\to0$. This proves that $\Gamma_0$ is the leading low-bias form of the rate in Eq.~\eqref{eq:full}.

\paragraph{Your five-junction pump.}
Suppose that each pump cycle includes a rest of duration $t_h$, during which the gates hold all induced charges at zero. The premises above then describe the rest. They do not describe the gate ramps, when the induced charges differ from zero, so the estimate covers the rest alone. A leaked electron moves in the direction favoured by the bias. It adds one electron to the transfer if you pump in that direction, and removes one if you pump against it.

For $N=5$, Eqs.~\eqref{eq:S} and \eqref{eq:rate} give
\begin{equation}
\Gamma_0=\frac{2\pi}{\hbar}\,\gamma^5\left(\frac{5^5}{4!}\right)^{2}\frac{(eV)^9}{9!\,E_C^8}.
\end{equation}
The rate $\Gamma_0$ grows as the ninth power of the bias across the pump, and falls as the fifth power of the tunnel resistance.

As a model pump I take an assumed charging energy $E_C$ of 1 meV and an assumed tunnel resistance $R_T$ of 100000 $\Omega$ per junction. Let the bias be 0.1 mV and the rest last 1000 ns. Then:

\begin{itemize}
\item the strength of one junction is $\gamma$ = 0.00654;
\item the bias ratio $eV/E_C$ is 0.100, which satisfies the premise $eV<E_C$;
\item the sum over orders is $S\,E_C^4$ = 130.2;
\item the low-bias rate is $\Gamma_0$ = 5.33 × 10⁻⁹ s$^{-1}$.
\end{itemize}

The factors multiplying $\Gamma_0$ in Eq.~\eqref{eq:bounds} are 0.668 and 1.54. The rate $\Gamma$ at this bias therefore lies between 3.56 × 10⁻⁹ s$^{-1}$ and 8.21 × 10⁻⁹ s$^{-1}$.

With a constant rate, the probability of at least one leak during the rest is $1-e^{-\Gamma t_h}$, which does not exceed $\Gamma t_h$. Inserting the upper bound on $\Gamma$, the error probability per cycle from fifth-order inelastic cotunnelling during the rest is at most 8.21 × 10⁻¹⁵ for this model pump.